# The WKB exponent of a tilted rectangular barrier

A thin insulating film lies between two metal plates. With no voltage applied, an electron at the Fermi level of one plate faces a rectangular barrier. A bias tilts the top of the barrier and lowers its far edge, but as long as the drop across the film is smaller than the barrier height, the electron must still tunnel through the full thickness. How does the tunnelling exponent depend on bias, and does it return to the rectangular-barrier value when the bias is removed?

## Setting and assumptions

The film occupies $0<x<d$. Its barrier height $\phi$ is an energy measured from the Fermi level of the emitter, the plate at $x=0$. The plates are identical, so there is no field at zero bias. The film holds no charge, so a bias $V>0$ gives a uniform field of magnitude $E=V/d$. The elementary charge is $e>0$, and the electron is pushed towards increasing $x$.

The electron starts at the emitter Fermi level and moves along the normal. In the film it has a constant effective mass $m$; in the plates it has the free mass $m_e$. Relative to its energy, the top of the barrier is

$$\varphi(x)=\phi-eEx,\qquad \varphi(0)=\phi,\qquad \varphi(d)=\phi-eV .$$

For $0<eV<\phi$ this is positive throughout the film, which is therefore forbidden from wall to wall. Units are Gaussian. Since $eE$ is a force, the formulas for $B$ keep their form in SI units; in the image energy given near the end, $e^2$ becomes $e^2/(4\pi\epsilon_0)$.

**Theorem.** Under these assumptions, and to leading order in the WKB approximation, the transmission probability is $T=g\,e^{-B}$, where $g$ is the wall factor of Lemma 2 and

$$B=\frac{4\sqrt{2m}}{3e\hbar E}\left[\phi^{3/2}-(\phi-eV)^{3/2}\right].$$

When $V\to0$ at fixed $d$, $B$ tends to the square-barrier value

$$B_0=\frac{2d\sqrt{2m\phi}}{\hbar}.$$

The exponent of the transmission is $-B$. That of the wave amplitude is $-B/2$.

## Two lemmas

**Lemma 1 (the wave inside the film).** Let $\kappa(x)=\sqrt{2m\varphi(x)}/\hbar$. If $|\kappa'|/\kappa^2\ll1$, the decaying solution in the film is approximately

$$\psi=\frac{C}{\sqrt{\kappa}}\,e^{-s(x)},\qquad s(x)=\int_0^x\kappa(x')\,dx' .$$

*Proof.* In the film the Schrödinger equation reads $\psi''=\kappa^2\psi$. Put $\psi=a\,e^{-s}$ with $s'=\kappa$. Differentiating twice,

$$\psi'=(a'-\kappa a)e^{-s},\qquad \psi''=(a''-2\kappa a'-\kappa' a+\kappa^2a)e^{-s}.$$

The terms $\kappa^2a$ cancel in the equation, leaving $2\kappa a'+\kappa'a=a''$. Drop $a''$ and multiply by $a$: the left side becomes $(\kappa a^2)'=0$, so $a=C/\sqrt\kappa$.

To see when $a''$ may be dropped, compare it with $\kappa'a$. From $a\propto\kappa^{-1/2}$,

$$\frac{a''}{\kappa'a}=-\frac{\kappa''}{2\kappa\kappa'}+\frac{3\kappa'}{4\kappa^2}.$$

Here $\kappa^2$ is linear in $x$, so $(\kappa^2)''=2(\kappa'^2+\kappa\kappa'')=0$ and $\kappa''=-\kappa'^2/\kappa$. The ratio is then $5\kappa'/(4\kappa^2)$, which is small under the stated condition. $\square$

Since $2\kappa\kappa'=-2meE/\hbar^2$ and $\kappa^2=2m\varphi/\hbar^2$, the condition reads

$$\frac{|\kappa'|}{\kappa^2}=\frac{eE}{2\varphi\kappa}\ll1 .$$

It is hardest to meet at the far wall, where $\varphi$ and $\kappa$ are smallest. The same steps with $s$ replaced by $-s$ give the growing solution.

**Lemma 2 (the walls).** Let $k_1,k_2$ be the wave numbers in the emitter and collector, and $\kappa_1=\kappa(0)$, $\kappa_2=\kappa(d)$. Define $v_j=\hbar k_j/m_e$ and $w_j=\hbar\kappa_j/m$. If $e^{-2s(d)}\ll1$, then to leading order

$$T=g\,e^{-2s(d)},\qquad g=\frac{16\,v_1w_1v_2w_2}{(v_1^2+w_1^2)(v_2^2+w_2^2)} .$$

*Proof.* At each wall $\psi$ and $\psi'$ divided by the local mass are continuous. By Lemma 1, the derivative of $\kappa^{-1/2}$ may be neglected beside that of the exponential.

In the emitter $\psi=e^{ik_1x}+re^{-ik_1x}$. The growing wave in the film is comparable with the decaying one at $x=d$, so at $x=0$ it is smaller by a factor of order $e^{-2s(d)}$ and is dropped there. With $c_1=C/\sqrt{\kappa_1}$, matching at $x=0$ gives

$$1+r=c_1,\qquad iv_1(1-r)=-w_1c_1 .$$

The second equation is $1-r=i(w_1/v_1)c_1$. Adding the first gives $2=c_1(1+iw_1/v_1)$, hence

$$|c_1|^2=\frac{4v_1^2}{v_1^2+w_1^2}.$$

At $x=d$ let $p$ and $q$ be the values of the decaying and growing waves, and let the collector wave be $t\,e^{ik_2(x-d)}$. Then

$$p+q=t,\qquad -w_2(p-q)=iv_2t .$$

The second equation is $p-q=-i(v_2/w_2)t$. Adding gives $2p=t(1-iv_2/w_2)$, so

$$|t|^2=\frac{4w_2^2}{v_2^2+w_2^2}\,|p|^2 .$$

By Lemma 1, $|p|^2=|c_1|^2(\kappa_1/\kappa_2)e^{-2s(d)}$, and $\kappa_1/\kappa_2=w_1/w_2$. The transmission is the ratio of transmitted to incident flux, $T=(v_2/v_1)|t|^2$. Substitution gives the stated result. $\square$

## Proof of the theorem

Lemma 2 identifies the exponent as $B=2s(d)$:

$$B=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{\phi-eEx}\;dx .$$

Substitute $y=\phi-eEx$, so that $dx=-dy/(eE)$. The limits $x=0$ and $x=d$ become $y=\phi$ and $y=\phi-eV$. The minus sign reverses the limits:

$$B=\frac{2\sqrt{2m}}{\hbar eE}\int_{\phi-eV}^{\phi}\sqrt y\,dy
=\frac{2\sqrt{2m}}{\hbar eE}\cdot\frac23\left[\phi^{3/2}-(\phi-eV)^{3/2}\right].$$

This is the stated $B$.

As $V\to0$ both the bracket and $E$ vanish. To remove the form $0/0$, write $a=\sqrt\phi$ and $b=\sqrt{\phi-eV}$. Then

$$eE=\frac{eV}{d}=\frac{(a-b)(a+b)}{d},\qquad a^3-b^3=(a-b)(a^2+ab+b^2).$$

The common factor $a-b$ is nonzero for $V>0$ and cancels:

$$B=\frac{4d\sqrt{2m}}{3\hbar}\,\frac{a^2+ab+b^2}{a+b}.$$

Now let $b\to a$. The last fraction tends to $3a^2/(2a)=3\sqrt\phi/2$, and $B\to2d\sqrt{2m\phi}/\hbar=B_0$. $\square$

**Remark (what is held fixed).** The limit needs fixed thickness. If instead the field is fixed, $V\to0$ means $d=V/E\to0$; the barrier disappears and $B\to0$.

## Small bias and the upper end

**Corollary 1.** With $u=eV/\phi$ and $d$ fixed,

$$\frac{B}{B_0}=\frac{2}{3u}\left[1-(1-u)^{3/2}\right]
=1-\frac u4-\frac{u^2}{24}-\frac{u^3}{64}-\cdots .$$

*Proof.* Put $eE=u\phi/d$ in the theorem and divide by $B_0$. Then use $(1-u)^{3/2}=1-\frac32u+\frac38u^2+\frac1{16}u^3+\frac3{128}u^4+\cdots$. $\square$

The first correction has a simple meaning. The average barrier height is $\phi-eV/2$, a relative reduction of $u/2$. The square root halves this to $u/4$.

**Corollary 2.** At $eV=\phi$ and fixed $d$, $B=2B_0/3$. For $eV>\phi$,

$$B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3e\hbar E}.$$

*Proof.* Setting $u=1$ in Corollary 1 gives the first result. For larger bias the barrier top meets the electron's energy at $x_t=\phi/(eE)<d$. The forbidden region ends there, so the lower limit of the $y$ integral is zero, and the second term of the bracket is absent. $\square$

The second expression is the Fowler–Nordheim exponent of a triangular barrier. The two forms of $B$ join continuously at $eV=\phi$, but the wall factor does not carry over. As $eV$ approaches $\phi$ from below, $\kappa_2\to0$ and the condition of Lemma 1 fails at the far wall. Above $\phi$ the electron leaves the barrier inside the film, where there is no abrupt wall, so the matching of Lemma 2 does not apply at that point. The collector wall at $x=d$ still reflects part of the wave, so the prefactor can depend on the film thickness even at fixed field.

## A thin oxide film

Take rough typical values for SiO$_2$ between metal plates: $\phi=3.2$ eV, $m=0.4\,m_e$, $d=3$ nm and $V=1.5$ V. The field is $5$ MV/cm, or about $1.67\times10^4$ statvolt/cm, and the force is $eE=0.5$ eV/nm. The far edge of the barrier lies at $1.7$ eV.

With $\sqrt{2m_e}/\hbar=5.1232\ \mathrm{nm^{-1}\,eV^{-1/2}}$,

$$B=\frac{4(5.1232)\sqrt{0.4}\,(5.7243-2.2165)}{3(0.5)}=30.31 .$$

Direct numerical integration of $2\kappa$ gives the same value. At zero bias $\kappa=5.796\ \mathrm{nm^{-1}}$ throughout, so $B_0=2(3)(5.796)=34.78$. At this fixed thickness, the bias raises $e^{-B}$ from $7.9\times10^{-16}$ to $6.9\times10^{-14}$, a factor of 87. A change of 13% in the exponent is thus a change of nearly two orders of magnitude in the transmission.

Here $u=0.469$. The series through $u^2$ gives $B/B_0=0.8737$, against $0.8715$ from the full formula. At a bias of $0.01$ V, $B=34.75$, already close to $B_0$. At $3.2$ V, $B=23.18=2B_0/3$. At $5$ V the triangular formula gives $14.84$; that bias would mean about 17 MV/cm, so it illustrates the formula and is not a working condition for the film.

For the wall factor, let the Fermi level lie $5$ eV above the band bottom in each plate. In common units, $v_1^2=5$, $v_2^2=6.5$, $w_1^2=3.2/0.4=8$ and $w_2^2=1.7/0.4=4.25$. Hence

$$g=\frac{16\sqrt{5\times8\times6.5\times4.25}}{(13)(10.75)}=3.81 .$$

The small parameter $|\kappa'|/\kappa^2$ is $0.035$ at the far wall. A numerical solution of the Schrödinger equation for the same barrier tests the approximation. The difference $\ln T-(\ln g-B)$ is $0.0033$ at 3 nm. For films of 6 and 12 nm at the same bias it falls to $0.0017$ and $0.0008$, while $B$ grows to 61 and 121. For these three films, then, the exponent and the wall factor together give the model's $T$ to better than 1%.

## Effects outside the model

Agreement within the model does not make it an accurate description of a real film. The following estimates each change one assumption and keep the other example values fixed.

**Image force.** The electron polarizes both plates. Reflections in the two plates put charges of opposite sign at $2nd-x$ for every integer $n$, and charges of the same sign at $x+2nd$ for $n\ne0$. The interaction energy carries a factor one half because the charge on the plates is induced. With $\sigma=x/d$ and relative permittivity $\epsilon$, pairing the terms gives

$$W=-\frac{e^2}{4\epsilon d}\left[\frac1\sigma+\sum_{n=1}^{\infty}\left(\frac1{n-\sigma}+\frac1{n+\sigma}-\frac2n\right)\right].$$

For a rough fast-response value $\epsilon=2.1$, $W=-0.16$ eV at mid-film and is more negative near the plates. Adding $W$ to $\varphi$ and integrating where the sum is positive gives $B=26.3$, which raises $e^{-B}$ by a factor of about 50. The classical image law is itself doubtful at atomic distances from a plate, and this factor refers to $e^{-B}$ alone: solving the wave equation with the divergent potential cut off near the plates raises $T$ by about 20 to 45, depending on the cutoff.

**Non-parabolic band.** In a simple two-band model, $\kappa$ must vanish at the valence-band edge as well as at the conduction-band edge. This is described by replacing $\varphi$ with $\varphi(1-\varphi/E_g)$ in $\kappa^2$. With a rough gap $E_g=9$ eV and the same mass, $B=25.8$, and $e^{-B}$ rises by a factor of about 90. If $m$ was obtained by fitting the parabolic formula to measured currents, it already absorbs part of this effect, and the full factor should not be applied again.

**Temperature.** An electron at energy $\varepsilon$ above the Fermi level sees a barrier $\phi-\varepsilon$. To first order its transmission is multiplied by $e^{c\varepsilon}$, where differentiation of $B$ at fixed $E$ and $V$ gives

$$c=\frac{\partial B}{\partial\phi}=\frac{2\sqrt{2m}}{e\hbar E}\left[\sqrt\phi-\sqrt{\phi-eV}\right]=6.29\ \mathrm{eV^{-1}} .$$

Assume that transmission depends on the normal energy alone, and neglect the return flow. Summing the Fermi function over transverse energies in a parabolic band gives a supply proportional to $k_BT_p\ln(1+e^{-\varepsilon/k_BT_p})$, where $T_p$ is the temperature. At zero temperature this is $-\varepsilon$ for $\varepsilon<0$, and its integral with $e^{c\varepsilon}$ is $1/c^2$. At finite temperature, integrating once by parts and setting $z=e^{\varepsilon/k_BT_p}$ gives the ratio of forward flows

$$ck_BT_p\int_0^\infty\frac{z^{ck_BT_p-1}}{1+z}\,dz=\frac{\pi ck_BT_p}{\sin(\pi ck_BT_p)},\qquad ck_BT_p<1 .$$

In this first-order estimate the increase is about 4% at 300 K and 8% at 400 K; the curvature of $B$ with energy, neglected here, changes these figures slightly. Emission over the top is governed by $\phi/k_BT_p$, which is 124 and 93 at these temperatures. Both values far exceed $B$, so that route is negligible here.

**Film parameters.** A film thinner by $0.1$ nm at the same bias transmits 2.7 times as much, judged by $e^{-B}$. Raising the mass by $0.05\,m_e$ reduces $e^{-B}$ to 0.16 of its value.

## Comparison with real dielectrics

The chosen height and mass are rough values for SiO$_2$, and $5$ MV/cm is about half a rough breakdown field of $10$ MV/cm. A thickness of 3 nm is that of a very thin oxide, far below the tens of nanometres or more of an ordinary interlayer dielectric. For 30 nm at the same $1.5$ V, $B=303$ and $e^{-B}\approx10^{-132}$: direct tunnelling cannot account for any measurable leakage there. Traps, which the model excludes, can break the path into shorter steps; their effect depends on the film and is not estimated here. In the thin film, the image force and the band shape are each worth between one and two orders of magnitude. The uncertainty in the parameters can be as large: since $B\propto\sqrt m$, a mass of $0.3\,m_e$ gives $B=26.2$ and raises $e^{-B}$ by a factor of 58, and a barrier of $4.2$ eV lowers it to about $0.003$ of its value. With rough parameters, the formula therefore does not give a reliable absolute current. The bias dependence is affected too: in the two-band form the zero-bias exponent is $B_0\sqrt{1-\phi/E_g}=27.9$, so the bias of $1.5$ V raises $e^{-B}$ by a factor of about 9 instead of 87. The image force acts the other way: with it included at both biases, the factor rises to about 120. The numerical output below lists the main values used.

## Numbers as computed

```
barrier phi = 3.20 eV; mass = 0.40 m_e
thickness = 3.00 nm; bias = 1.50 V
field = 5.00 MV/cm = 16678.2 statvolt/cm
sqrt(2 m_e)/hbar = 5.1232 1/(nm sqrt(eV))
far-edge barrier phi-eV = 1.70 eV
phi^(3/2) = 5.7243 eV^(3/2)
(phi-eV)^(3/2) = 2.2165 eV^(3/2)
kappa at entrance, exit = 5.796, 4.225 1/nm
|kappa'|/kappa^2 at exit = 0.0348 (no unit)
B by quadrature = 30.3091 (no unit)
B by closed form = 30.3091 (no unit)
B in Gaussian units = 30.3091 (no unit)
square-barrier B0 = 34.7772 (no unit)
exp(-B) = 6.870e-14; exp(-B0) = 7.879e-16
gain exp(B0-B) = 87.19 (no unit)
u = eV/phi = 0.4688; B/B0 = 0.87152
series 1-u/4-u^2/24 = 0.87366 (no unit)
bias 0.01 V: B = 34.7500
bias 0.50 V: B = 33.3811
bias 1.00 V: B = 31.8990
bias 2.00 V: B = 28.5771
bias 3.00 V: B = 24.3440
bias 3.20 V: B = 23.1848
triangular case, bias 5.0 V: B = 14.8383
electrode Fermi depth = 5.0 eV
wall factor g = 3.8058 (no unit)
d 3 nm: B 30.3091, ln T -28.9693, ln T+B-ln g 0.00329
d 6 nm: B 60.6182, ln T -59.2799, ln T+B-ln g 0.00168
d 12 nm: B 121.2363, ln T -119.8989, ln T+B-ln g 0.00085
optical permittivity = 2.1 (rough, no unit)
image energy at mid-film = -0.1584 eV
B with images = 26.340; exp(-B) times 52.96
band gap = 9.0 eV (rough)
two-band B = 25.766; exp(-B) times 94.0
slope c = 6.286 1/eV
300 K: kT 0.02585 eV, thermal factor 1.0448, phi/kT 123.8
400 K: kT 0.03447 eV, thermal factor 1.0816, phi/kT 92.8
0.1 nm thinner: B = 29.299, exp(-B) times 2.75
mass +0.05 m_e: B = 32.148, exp(-B) times 0.159
rough breakdown field = 10 MV/cm; field/breakdown = 0.50
30 nm film, same bias: B = 303.1, log10 exp(-B) = -131.6
```
